# Self-heating limit and ballast resistor of a voltage-driven bipolar transistor: test program

```python
"""
Thermal stability limit of a bipolar transistor driven by a fixed base voltage:
    k T/(q I) + RE = phi * Rth * VCE
I: collector current, T: junction temperature = ambient + Rth*VCE*I,
RE: emitter (ballast) resistance, Rth: thermal resistance,
VCE: fixed voltage across the transistor,
phi: -(d junction voltage / dT) at constant I.
Junction law: I proportional to T**gamma * exp(q (V - Vg)/(k T)).
Device parameters are rough typical values for a medium-power Si transistor.
Time is measured in units of the thermal time constant.
"""
import numpy as np
from scipy.constants import k as k_boltz, e as q_el
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

KQ = k_boltz / q_el                 # V/K
VG, GAMMA = 1.20, 3.0               # extrapolated gap voltage (V), exponent
T_REF, I_REF, V_REF = 300.0, 0.1, 0.70
T_AMB, RTH, VCE = 300.0, 10.0, 20.0
HEAT = RTH * VCE                    # K/A
I_MAX = 0.4                         # largest operating current, A
BETA, R_BASE = 100.0, 2.0           # current gain, base resistance (ohm)
BETA_EXP, COND_EXP = 1.5, 1.3       # beta ~ T**1.5, Si conductivity ~ T**-1.3


def junction_current(v, temp):
    expo = (v - VG) / (KQ * temp) - (V_REF - VG) / (KQ * T_REF)
    return I_REF * (temp / T_REF) ** GAMMA * np.exp(expo)


def junction_voltage(i, temp):
    log_term = np.log(i / I_REF) - GAMMA * np.log(temp / T_REF)
    return VG + KQ * temp * (log_term + (V_REF - VG) / (KQ * T_REF))


def phi_formula(i, temp):
    return (VG + GAMMA * KQ * temp - junction_voltage(i, temp)) / temp


def driven_current(v_base, temp, re):
    """Current at fixed base voltage and temperature, with ballast re."""
    if re == 0.0:
        return junction_current(v_base, temp)
    v = brentq(lambda x: x + re * junction_current(x, temp) - v_base,
               0.0, v_base, xtol=1e-15, rtol=1e-15)
    return junction_current(v, temp)


def loop_gain(i, re):
    temp = T_AMB + HEAT * i
    return phi_formula(i, temp) * HEAT / (KQ * temp / i + re)


def critical_current(re):
    return brentq(lambda i: loop_gain(i, re) - 1.0, 0.005, 1.0, xtol=1e-14)


def ballast_formula(i):
    temp = T_AMB + HEAT * i
    return phi_formula(i, temp) * HEAT - KQ * temp / i


def steady_voltage(i, ambient=T_AMB, si_part=0.0, r_base=0.0, r_drop=0.0):
    """Base voltage without ballast on the self-heated steady curve.
    si_part: share of Rth (at 300 K) lying in silicon, all of which is
    taken at the junction temperature; r_drop: resistor that takes
    its voltage out of the 20 V supply."""
    power = i * (VCE - i * r_drop)

    def balance(temp):
        rth = RTH * (1 - si_part + si_part * (temp / T_REF) ** COND_EXP)
        return temp - ambient - power * rth
    temp = brentq(balance, ambient, ambient + 300.0, xtol=1e-12, rtol=1e-14)
    beta = BETA * (temp / T_REF) ** BETA_EXP
    return junction_voltage(i, temp) + i * r_base / beta, temp


def ballast_numeric(i, **options):
    """Ballast that just cancels the negative slope of the steady curve."""
    step = 1e-4 * i
    up = steady_voltage(i + step, **options)[0]
    down = steady_voltage(i - step, **options)[0]
    return -(up - down) / (2 * step)


def fold_from_steady_states(re):
    """Largest base voltage that still has a steady state; no use of phi."""
    def lowest_excess(v_base):
        res = minimize_scalar(
            lambda t: HEAT * driven_current(v_base, t, re) - (t - T_AMB),
            bounds=(T_AMB, T_AMB + 150.0), method="bounded",
            options={"xatol": 1e-7})
        return res.fun, res.x
    v_fold = brentq(lambda v: lowest_excess(v)[0], 0.5, 0.9, xtol=1e-12)
    return v_fold, (lowest_excess(v_fold)[1] - T_AMB) / HEAT


def heat_up(v_base, re, start, duration, stop_at=None):
    def rate(_, y):
        return [T_AMB + HEAT * driven_current(v_base, y[0], re) - y[0]]
    events = None
    if stop_at is not None:
        def events(_, y):
            return y[0] - stop_at
        events.terminal = True
    return solve_ivp(rate, (0, duration), [start], rtol=1e-10, atol=1e-10,
                     events=events)


# Temperature coefficient: invert the current law numerically at fixed current.
for i_test, t_test in ((0.01, 300.0), (0.1, 320.0), (0.4, 380.0)):
    volts = [brentq(lambda v: junction_current(v, t) - i_test, 0.2, 1.1,
                    xtol=1e-15, rtol=1e-15)
             for t in (t_test - 0.05, t_test + 0.05)]
    phi_num = -(volts[1] - volts[0]) / 0.1
    assert abs(phi_num / phi_formula(i_test, t_test) - 1) < 1e-6

# Stability limit: disappearance of the steady state against the balance.
phi_ref = phi_formula(I_REF, T_REF)
rows = []
for re in (0.0, 0.1, 0.2):
    v_fold, i_fold = fold_from_steady_states(re)
    i_crit = critical_current(re)
    assert abs(i_fold / i_crit - 1) < 1e-4      # limited by minimum search
    i_hand = KQ * T_AMB / (phi_ref * HEAT - re)
    i_const = KQ * T_AMB / ((phi_ref - KQ) * HEAT - re)
    assert abs(i_const / i_crit - 1) < 0.05     # phi really varies a little
    assert i_hand < i_crit
    rows.append((re, i_hand, i_const, i_crit, v_fold))

# Curvature of the steady curve: finite differences against the formula.
for i in (0.02, 0.1, 0.4, 1.0):
    d = 1e-3 * i
    v = [junction_voltage(x, T_AMB + HEAT * x) for x in (i - d, i, i + d)]
    numeric = (v[0] - 2 * v[1] + v[2]) / d ** 2
    th = HEAT * i
    formula = -KQ * HEAT ** 2 * ((GAMMA - 1) * th ** 2 + T_AMB ** 2) / (
        th ** 2 * (T_AMB + th))
    assert abs(numeric / formula - 1) < 1e-5

# Ballast: slope of the steady curve, then growth rates from time integration.
re_need = ballast_formula(I_MAX)
assert abs(ballast_numeric(I_MAX) / re_need - 1) < 1e-6
t_max = T_AMB + HEAT * I_MAX
rates = []
for factor in (0.95, 1.05):
    re = factor * re_need
    v_base = junction_voltage(I_MAX, t_max) + I_MAX * re
    run = heat_up(v_base, re, t_max + 0.01, 5.0)
    growth = np.log((run.y[0, -1] - t_max) / 0.01) / 5.0
    assert abs(growth - (loop_gain(I_MAX, re) - 1)) < 5e-4
    rates.append(growth)
assert rates[0] > 0 > rates[1]

# Without ballast: 5 mV below the limit settles, 5 mV above runs away.
v_lim, i_lim = rows[0][4], rows[0][3]
t_lim = T_AMB + HEAT * i_lim
calm = heat_up(v_lim - 0.005, 0.0, T_AMB, 200.0).y[0, -1]
i_calm = junction_current(v_lim - 0.005, calm)
assert calm < t_lim and abs(T_AMB + HEAT * i_calm - calm) < 1e-5
runaway = heat_up(v_lim + 0.005, 0.0, T_AMB, 200.0, stop_at=400.0)
assert runaway.status == 1
t_run = runaway.t_events[0][0]

# Two halves of the device with one shared ballast resistor.
RE_PICK, TOL = 0.39, 0.05
R_DIFF = 1.0                        # (self - mutual)/2, K/W
r_matrix = np.array([[RTH + R_DIFF, RTH - R_DIFF],
                     [RTH - R_DIFF, RTH + R_DIFF]])
v_pick = junction_voltage(I_MAX, t_max) + I_MAX * RE_PICK


def half_currents(temps):
    def halves(v):
        return np.array([0.5 * junction_current(v, t) for t in temps])
    v = brentq(lambda x: x + RE_PICK * halves(x).sum() - v_pick,
               0.0, v_pick, xtol=1e-15, rtol=1e-15)
    return halves(v)


jac = np.zeros((2, 2))
for col in range(2):
    shift = np.zeros(2)
    shift[col] = 0.01
    jac[:, col] = (half_currents(t_max + shift)
                   - half_currents(t_max - shift)) / 0.02
gains = np.sort(np.linalg.eigvals(VCE * r_matrix @ jac).real)
gain_common = loop_gain(I_MAX, RE_PICK)
gain_split = phi_formula(I_MAX, t_max) * R_DIFF * VCE * I_MAX / (KQ * t_max)
assert np.allclose(gains, np.sort([gain_common, gain_split]), rtol=1e-5)

# Sizes of neglected effects, each from the slope of the extended steady curve.
hot = ballast_numeric(I_MAX, ambient=330.0)
cond = ballast_numeric(I_MAX, si_part=0.1)
base = ballast_numeric(I_MAX, r_base=R_BASE)
drop = ballast_numeric(I_MAX, r_drop=RE_PICK)
worst = ballast_numeric(I_MAX, ambient=330.0, si_part=0.1)
t_worst = steady_voltage(I_MAX, ambient=330.0, si_part=0.1)[1]
assert RE_PICK * (1 - TOL) > worst

AREA, W_BASE, D_BASE = 0.01, 2e-4, 15.0       # cm2, cm, cm2/s
N_BASE, N_COLL, V_SAT = 1e17, 2e15, 1e7       # cm-3, cm-3, cm/s
BV_CB, N_AVAL = 100.0, 4.0                    # V, empirical exponent
j_max = I_MAX / AREA
injected = j_max * W_BASE / (q_el * D_BASE)
j_kirk = q_el * N_COLL * V_SAT
excess_m = 1 / (1 - (VCE / BV_CB) ** N_AVAL) - 1
v_reverse = BV_CB * (1 / (1 + BETA)) ** (1 / N_AVAL)

print(f"VCE {VCE:.0f} V, Rth {RTH:.0f} K/W, ambient {T_AMB:.0f} K")
print(f"Vg {VG:.2f} V, gamma {GAMMA:.0f}, VBE {V_REF:.2f} V at {I_REF:.1f} A, "
      f"{T_REF:.0f} K")
print(f"k/q = {KQ*1e3:.5f} mV/K; kT/q at ambient = {KQ*T_AMB*1e3:.2f} mV")
print(f"phi at reference point = {phi_ref*1e3:.3f} mV/K")
print(f"Rth*VCE = {HEAT:.0f} K/A; phi*Rth*VCE = {phi_ref*HEAT:.4f} ohm")
print("Critical current: hand (ambient T), constant phi, full balance")
for re, i_hand, i_const, i_crit, v_fold in rows:
    print(f"RE {re:.1f} ohm: {i_hand*1e3:.1f}, {i_const*1e3:.1f}, "
          f"{i_crit*1e3:.1f} mA; max VB {v_fold:.4f} V")
print(f"No ballast, at limit: rise {t_lim-T_AMB:.2f} K, "
      f"power {i_lim*VCE:.3f} W")
print(f"No ballast, at limit: phi = {phi_formula(i_lim,t_lim)*1e3:.3f} mV/K")
print(f"5 mV below limit: settles at {calm:.2f} K, {i_calm*1e3:.1f} mA")
print(f"5 mV above limit: 400 K after {t_run:.2f} thermal times")
print(f"Design current {I_MAX:.1f} A: power {I_MAX*VCE:.1f} W, T {t_max:.0f} K")
print(f"At design current: phi = {phi_formula(I_MAX,t_max)*1e3:.3f} mV/K")
print(f"At design current: kT/(qI) = {KQ*t_max/I_MAX:.4f} ohm")
print(f"At design current: phi*Rth*VCE = "
      f"{phi_formula(I_MAX,t_max)*HEAT:.4f} ohm")
print(f"Least ballast = {re_need:.4f} ohm")
print(f"Growth rate, ballast 5% low: {rates[0]:+.4f} per thermal time")
print(f"Growth rate, ballast 5% high: {rates[1]:+.4f} per thermal time")
print(f"Chosen ballast {RE_PICK:.2f} ohm, lowest {RE_PICK*(1-TOL):.4f} ohm")
print(f"Chosen ballast: drop {I_MAX*RE_PICK*1e3:.0f} mV, "
      f"heat {I_MAX**2*RE_PICK*1e3:.1f} mW")
print(f"Chosen ballast: loop gain {gain_common:.3f}, base voltage {v_pick:.4f} V")
print("Least ballast when one neglected effect is added:")
print(f"ambient 330 K: {hot:.4f} ohm")
print(f"10% of Rth in Si, conductivity ~ T^-{COND_EXP}: {cond:.4f} ohm")
print(f"base resistance {R_BASE:.0f} ohm, gain {BETA:.0f}*(T/300 K)^{BETA_EXP}: "
      f"{base:.4f} ohm")
print(f"20 V supply feeds ballast too, heat as with chosen ballast: {drop:.4f} ohm")
print(f"330 K and Si conductivity together: {worst:.4f} ohm, T {t_worst:.1f} K")
print(f"Two halves, (self-mutual)/2 = {R_DIFF:.0f} K/W: "
      f"split gain {gain_split:.3f}")
print(f"Area {AREA*100:.0f} mm2, base width {W_BASE*1e4:.0f} um, "
      f"D {D_BASE:.0f} cm2/s")
print(f"Base doping {N_BASE:.0e}, collector doping {N_COLL:.0e} cm^-3")
print(f"Injected density {injected:.2e} cm^-3, "
      f"{100*injected/N_BASE:.1f}% of base doping")
print(f"Current density {j_max:.0f} A/cm2; push-out near {j_kirk:.0f} A/cm2")
print(f"Breakdown {BV_CB:.0f} V, exponent {N_AVAL:.0f}: "
      f"M-1 = {excess_m:.5f}, 1/gain = {1/BETA:.3f}")
print(f"Base current reverses at VCE near {v_reverse:.1f} V")
print("verified")
```

It prints:

```
VCE 20 V, Rth 10 K/W, ambient 300 K
Vg 1.20 V, gamma 3, VBE 0.70 V at 0.1 A, 300 K
k/q = 0.08617 mV/K; kT/q at ambient = 25.85 mV
phi at reference point = 1.925 mV/K
Rth*VCE = 200 K/A; phi*Rth*VCE = 0.3850 ohm
Critical current: hand (ambient T), constant phi, full balance
RE 0.0 ohm: 67.1, 70.3, 68.6 mA; max VB 0.6633 V
RE 0.1 ohm: 90.7, 96.5, 95.1 mA; max VB 0.6714 V
RE 0.2 ohm: 139.7, 154.1, 156.5 mA; max VB 0.6834 V
No ballast, at limit: rise 13.73 K, power 1.373 W
No ballast, at limit: phi = 1.969 mV/K
5 mV below limit: settles at 306.77 K, 33.9 mA
5 mV above limit: 400 K after 7.36 thermal times
Design current 0.4 A: power 8.0 W, T 380 K
At design current: phi = 1.867 mV/K
At design current: kT/(qI) = 0.0819 ohm
At design current: phi*Rth*VCE = 0.3734 ohm
Least ballast = 0.2915 ohm
Growth rate, ballast 5% low: +0.0406 per thermal time
Growth rate, ballast 5% high: -0.0376 per thermal time
Chosen ballast 0.39 ohm, lowest 0.3705 ohm
Chosen ballast: drop 156 mV, heat 62.4 mW
Chosen ballast: loop gain 0.791, base voltage 0.7448 V
Least ballast when one neglected effect is added:
ambient 330 K: 0.2890 ohm
10% of Rth in Si, conductivity ~ T^-1.3: 0.3203 ohm
base resistance 2 ohm, gain 100*(T/300 K)^1.5: 0.2819 ohm
20 V supply feeds ballast too, heat as with chosen ballast: 0.2857 ohm
330 K and Si conductivity together: 0.3241 ohm, T 414.2 K
Two halves, (self-mutual)/2 = 1 K/W: split gain 0.456
Area 1 mm2, base width 2 um, D 15 cm2/s
Base doping 1e+17, collector doping 2e+15 cm^-3
Injected density 3.33e+15 cm^-3, 3.3% of base doping
Current density 40 A/cm2; push-out near 3204 A/cm2
Breakdown 100 V, exponent 4: M-1 = 0.00160, 1/gain = 0.010
Base current reverses at VCE near 31.5 V
verified
```
